# Response of the logarithmic derivative and Hamann's scheme for unbound states

## Statement

Hartree atomic units are used: energies in hartree (Ha), lengths in bohr. Let $V(r)$ be real, local, independent of energy and piecewise continuous, with $rV$ bounded near the origin. For any real energy $E$, let $u$ be the real solution of

$$u''=\left[\frac{l(l+1)}{r^2}+2(V-E)\right]u \tag{1}$$

that is regular at the origin, $u\propto r^{l+1}$. No condition is imposed at infinity, so $E$ need not be an eigenvalue. The logarithmic derivative, taken at radii where $u\neq0$, and the partial norm are

$$x(r)=\frac{u'(r)}{u(r)},\qquad N(r)=\int_0^r u^2\,dr' .$$

**Response.** To first order in a bounded change $\delta V(r)$ and a change $\delta E$, whether the state is bound or not,

$$\delta x(R)=\frac{2}{u(R)^2}\int_0^R u^2\,(\delta V-\delta E)\,dr. \tag{2}$$

**Tuning.** Let $V$ contain a term $c\,f(r)$, with $f\ge0$ bounded and positive on a subinterval of $(0,R)$. Raising $c$ makes the well shallower, and

$$\frac{\partial x(R)}{\partial c}=\frac{2}{u(R)^2}\int_0^R f u^2\,dr>0,\qquad \frac{\partial x(R)}{\partial E}=-\frac{2N(R)}{u(R)^2}<0. \tag{3}$$

At most one $c$ gives a prescribed $x(R)$ with a solution that has no node in $(0,R]$.

**Norm conservation.** Let a pseudopotential (PS) equal the all-electron (AE) potential beyond a core radius $r_c$. Suppose that at an energy $E_0$ the two solutions have the same $u$, $x$ and $N$ at one radius $R\ge r_c$. Then $x$ and $\partial x/\partial E$ agree at $E_0$ for every $r\ge r_c$, and $x_{\rm PS}-x_{\rm AE}=O\big((E-E_0)^2\big)$ there.

## Hamann's scheme

The reference energy $E_0$ may be taken from another channel, as when the d channel of Si is built at the 3p eigenvalue.

1. Integrate (1) outward in $V_{\rm AE}$ at $E_0$, as far as $R$.
2. Choose a cutoff function $0\le f\le1$ that vanishes beyond $r_c$, and set $V_1=(1-f)V_{\rm AE}+cf$. Adjust $c$ until the nodeless solution $u_1$ has $x_1(R)=x_{\rm AE}(R)$. The Newton correction is $(x_{\rm AE}-x_1)/(\partial x_1/\partial c)$, with the derivative from (3). Scale $u_1$ so that $u_1(R)=u_{\rm AE}(R)$.
3. Set $u_{\rm PS}=u_1+\beta g$. Here $g$ is $r^{l+1}$ times a smooth function in the core, $g=g'=0$ at $r_c$, and $g=0$ beyond. Fix $\beta$ by the norm.
4. Invert (1) to obtain $V_{\rm PS}$.

With $\Delta=N_{\rm AE}(R)-N_1(R)$, $G=\int_0^{r_c} g^2dr$ and $M=\int_0^{r_c} g\,u_1\,dr$, the norm condition and the root used are

$$G\beta^2+2M\beta=\Delta,\qquad \beta=\frac{\sqrt{M^2+G\Delta}-M}{G}. \tag{4}$$

Provided $\beta$ is real and $u_{\rm PS}/r^{l+1}$ has no zero on $[0,R]$, the inversion gives

$$V_{\rm PS}=E_0-\frac{l(l+1)}{2r^2}+\frac{u_{\rm PS}''}{2u_{\rm PS}}. \tag{5}$$

## Proof

Let $u$ belong to $(V,E)$ and $\tilde u$ to $(V+\delta V,E+\delta E)$. Equation (1) gives

$$(u\tilde u'-\tilde u u')'=2(\delta V-\delta E)\,u\tilde u .$$

The bracket on the left vanishes at the origin, since both solutions are regular. Integration to $R$ and division by $u(R)\tilde u(R)$ give, for changes of any size,

$$\tilde x(R)-x(R)=\frac{2}{u(R)\tilde u(R)}\int_0^R u\tilde u\,(\delta V-\delta E)\,dr. \tag{6}$$

With its leading coefficient at the origin fixed, the regular solution depends continuously on potential and energy. To first order $\tilde u$ may therefore be replaced by $u$, which yields (2). The behaviour beyond $R$ has not entered.

The choices $\delta V=f\,\delta c$ with $\delta E=0$, and $\delta V=0$ with $\delta E\neq0$, give (3). By Sturm's comparison theorem, raising $c$ cannot bring a node into $(0,R]$. The nodeless values of $c$ thus form an interval, on which $x(R)$ increases strictly and takes each value at most once.

For norm conservation, $u_{\rm PS}$ and $u_{\rm AE}$ obey the same equation beyond $r_c$ and share value and slope at $R$. They therefore coincide for all $r\ge r_c$, and so do their norms $N(r)=N(R)+\int_R^r u^2dr'$. Equation (3), applied at $r$, makes the energy derivatives equal. Since $x$ is analytic in $E$ where $u(r)\ne0$, the difference starts at second order or higher.

The same argument applied to $u_1$, whose norm falls short by $\Delta$, gives

$$\frac{\partial x_1(r)}{\partial E}-\frac{\partial x_{\rm AE}(r)}{\partial E}=\frac{2\Delta}{u_{\rm AE}(r)^2},\qquad r\ge r_c. \tag{7}$$

## A square-well d channel

Take $l=2$ and $V_{\rm AE}=-V_0$ for $r<a$, zero beyond. The assumed parameters are $V_0=3$ Ha, $a=1.5$ bohr, $R=r_c=2$ bohr and $E_0=-0.15$ Ha, the last standing for the Si 3p eigenvalue. All numbers below belong to this model and not to silicon.

### Reference solution

With $j_n$ the spherical Bessel functions, define

$$s(y)=y\,j_2(y)=\left(\frac{3}{y^2}-1\right)\sin y-\frac{3}{y}\cos y,\qquad h_\pm(y)=e^{\pm y}\left(1\mp\frac3y+\frac3{y^2}\right).$$

For $-V_0<E<0$ put $k=\sqrt{2(E+V_0)}$ and $\kappa=\sqrt{-2E}$. The regular solution is $s(kr)$ inside the well and $Ah_+(\kappa r)+Bh_-(\kappa r)$ outside. Primes denote derivatives with respect to the argument. Since $h_-h_+'-h_+h_-'=2$, matching value and slope gives

$$A=\tfrac12\left(\frac k\kappa s'h_--s\,h_-'\right),\qquad B=\tfrac12\left(s\,h_+'-\frac k\kappa s'h_+\right),$$

with $s$ taken at $ka$ and $h_\pm$ at $\kappa a$. At $E_0$, $A=7.381$ and $B=-7.253$. Because $A\neq0$, the solution grows exponentially: $E_0$ is not a d eigenvalue, and the norm over all space diverges. From here on each solution is scaled to $u(r_c)=1$.

Where $V$ is constant and $p^2=2(E-V)\neq0$, differentiation and (1) verify

$$\int u^2dr=\frac{r\,u'^2+(p^2r-6/r)\,u^2-uu'}{2p^2}. \tag{8}$$

Using $p^2=k^2$ inside the well and $p^2=-\kappa^2$ outside gives $N_{\rm AE}(r_c)=0.4762$ bohr. The other target is $x_{\rm AE}(r_c)=1.146$ bohr$^{-1}$.

### Tuning the depth

Take $f=1$ throughout the core, so that $V_1=c$ there. With $t=r/r_c$ and $z=r_c\sqrt{2(E-c)}$,

$$u_1=\frac{s(zt)}{s(z)},\qquad r_c\,x_1(r_c)=X(z)\equiv\frac{z\,s'(z)}{s(z)}.$$

Between $z=0$ and the first zero of $s$, $X$ falls from 3 to $-\infty$. The target $r_cx_{\rm AE}=2.292$ is below 3, so a nodeless solution exists. It has $z=2.140$ and $c=-0.7225$ Ha.

Equation (1) gives $zX'=X-X^2+6-z^2$, and $\partial z/\partial c=-r_c^2/z$. Direct differentiation therefore yields

$$\frac{\partial x_1(r_c)}{\partial c}=\frac{r_c}{z^2}\left(X^2-X+z^2-6\right).$$

By (8) the right side equals $2N_1(r_c)$, which is the general result (3) for this $f$. Here $N_1(r_c)=0.3362$ bohr, leaving a deficit $\Delta=0.1400$ bohr.

### Restoring the norm

Choose $g=t^3(1-t^2)^2$. Euler's beta integral and Sonine's integral $\int_0^1t^4(1-t^2)^2j_2(zt)\,dt=8j_5(z)/z^3$ give

$$G=\frac{r_c\,\Gamma(7/2)\,\Gamma(5)}{2\,\Gamma(17/2)},\qquad M=\frac{8r_c\,j_5(z)}{z^2s(z)}.$$

With $G=0.005683$ bohr and $M=0.02714$ bohr, (4) gives $\beta=2.112$. Since $\beta>0$, $u_{\rm PS}$ is nodeless in the core, and (5) becomes

$$V_{\rm PS}=c+\frac{\beta\,t^3\left[36t^2-28+z^2(1-t^2)^2\right]}{2r_c^2\,u_{\rm PS}},\qquad r<r_c,$$

with $z$ and $u_{\rm PS}$ fixed at their values for $E_0$. This potential equals $-2.48$ Ha at the origin and $1.39$ Ha just inside $r_c$. It is zero beyond.

### Comparison with the general statement

The table lists $\partial x/\partial E$ at $E_0$, in bohr$^{-1}$ Ha$^{-1}$. Its last three columns are central differences of $x$ with a step of 0.001 Ha and make no use of (3). For $V_{\rm AE}$ and $V_1$ they come from the closed forms. For $V_{\rm PS}$ the function $u=t^3\big[1+\sum_{n=1}^{10}b_n(1-t^2)^n\big]$ is made to satisfy (1) at ten Chebyshev nodes of $t^2$ in $(0,1)$, which gives $x(r_c)=(3-2b_1)/r_c$. Each core solution is continued outward by matching to $h_\pm$.

| $r$ (bohr) | $-2N_{\rm AE}/u_{\rm AE}^2$ | $V_{\rm AE}$ | $V_1$ | $V_{\rm PS}$ |
|---|---|---|---|---|
| 2 | -0.9524 | -0.9524 | -0.6725 | -0.9524 |
| 3 | -0.8811 | -0.8811 | -0.8539 | -0.8811 |
| 4 | -1.0177 | -1.0177 | -1.0139 | -1.0177 |

The AE and PS columns both reproduce (3) at all three radii, although the norm was imposed at $r_c$ alone. The tuned well $V_1$ has the right $x$ at $E_0$, but its slope is off by the amount (7).

At $r_c$, a shift $E-E_0=0.05$ Ha gives $x_1-x_{\rm AE}=0.0146$ bohr$^{-1}$ and $x_{\rm PS}-x_{\rm AE}=0.000106$ bohr$^{-1}$. Doubling the shift multiplies the first error by 2.08 and the second by 4.21, compared with 2 for a linear error and 4 for a quadratic one.